Where is the hyperfine centroid of a ²⁰⁹Bi level?

PROBLEM

The ground level of ²⁰⁹Bi has J = 3/2 and I = 9/2, so F = 3, 4, 5, 6. In a model of this level F = 3 lies highest, and the assumed spacings are

E₃ − E₄ = 0.006 meV
E₄ − E₅ = 0.008 meV
E₅ − E₆ = 0.011 meV

The hyperfine interaction is a sum of scalar products Tᵏ(J)·Uᵏ(I) with ranks k = 1, 2, 3, taken to first order. Their strengths are not given. How far below E₃ is E₀, the energy without hyperfine interaction?

SOLUTION

Step 1. Two bases, one space

Write {a b x; c d f} for the 6j symbol with upper row a b x and lower row c d f. Couple a, b, c to total d, either through x (from a and b) or through f (from b and c). With Condon–Shortley phases the overlap is

⟨(ab)x, c; d | a, (bc)f; d⟩ = (−1)^(a+b+c+d) √[(2x+1)(2f+1)] {a b x; c d f}

Pause: what do you get by multiplying the overlaps for f and g and summing over x?

The x states are complete and the f states orthonormal, so the sum is δ(f,g). Since a+b+c+d is an integer, the phase squares to 1:

Σₓ (2x+1)(2f+1) {a b x; c d f}{a b x; c d g} = δ(f,g)

Here f and g satisfy the triangle rules with (b,c) and (a,d).

Step 2. Set g = 0

This requires c = b and d = a. The standard special value is

{a b x; b a 0} = (−1)^(a+b+x) / √[(2a+1)(2b+1)]

Inserting it gives

Σₓ (−1)^(a+b+x) (2x+1) {a b x; b a f} = δ(f,0) √[(2a+1)(2b+1)]

Step 3. Apply it to the energies

By the Wigner–Eckart theorem,

E_F = E₀ + Σₖ (−1)^(J+I+F) {J I F; I J k} Rₖ

where Rₖ, the product of the two reduced matrix elements, is an energy independent of F.

Pause: which weights remove every Rₖ at once?

Step 2, with a = J, b = I, x = F and f = k > 0, answers: the weights 2F+1. Hence

Σ_F (2F+1) E_F = E₀ Σ_F (2F+1)

The weights are 7, 9, 11 and 13, with sum 40. E₀ is therefore the weighted mean, whatever the strengths Rₖ.

Step 4. Put in the spacings

Measure each level down from E₃. The first spacing separates E₃ from three levels, the second from two, the third from one:

E₃ − E₀ = [(9+11+13)(E₃−E₄) + (11+13)(E₄−E₅) + 13(E₅−E₆)] / 40

= [0.198 + 0.192 + 0.143] meV / 40

= 0.013325 meV

Pause: would equal weights put the mean higher or lower?

They give E₃ minus 0.011250 meV, which is higher: the lower levels of this model have more states, and equal weights undercount them.

Step 5. Check

Relative to E₀ the levels are

F = 3: 0.013325 meV
F = 4: 0.007325 meV
F = 5: -0.000675 meV
F = 6: -0.011675 meV

Multiply them by 7, 9, 11 and 13 and add: the positive and negative contributions cancel.

ANSWER: in this model E₀ lies 0.013325 meV below the F = 3 level.